# Straight HYSCORE ridges of axially coupled 29Si in squared frequencies: verification in Python

```python
"""
Result under test: for S = 1/2 coupled to one I = 1/2 nucleus by an axial
hyperfine tensor, the two nuclear frequencies obey, at every orientation,
  (4 nu - Sig) nu_plus^2 + (4 nu + Sig) nu_minus^2 = 2 nu (4 nu^2 - Pi),
so a HYSCORE powder ridge is a straight segment in squared frequencies.
  nu        signed nuclear Larmor frequency, -g_n mu_N B / h   (MHz)
  a, T      isotropic and dipolar hyperfine couplings          (MHz)
  A_par = a + 2T, A_perp = a - T, Sig = A_par + A_perp, Pi = A_par * A_perp
  nu_plus, nu_minus   nuclear frequencies for m_S = +1/2 and -1/2 (MHz)
  theta     angle between the field and the hyperfine axis
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm

SPIN = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
ONE = np.eye(2)
S4 = np.array([np.kron(s, ONE) for s in SPIN])
I4 = np.array([np.kron(ONE, s) for s in SPIN])
SI = np.array([[np.kron(s, i) for i in SPIN] for s in SPIN])
MU_B = const.physical_constants["Bohr magneton"][0]
MU_N = const.physical_constants["nuclear magneton"][0]


def axial_tensor(a, T, axis=(0, 0, 1)):
    k = np.array(axis, float)
    return (a - T) * np.eye(3) + 3 * T * np.outer(k, k)


def directions(theta, phi=0.0):
    theta, phi = np.broadcast_arrays(theta, phi)
    return np.stack([np.sin(theta) * np.cos(phi), np.sin(theta) * np.sin(phi),
                     np.cos(theta)], axis=-1).reshape(-1, 3)


def secular_states(n, A, nu, m):
    """Diagonalize the nuclear Hamiltonian of one electron manifold."""
    H = np.einsum("ni,iab->nab", nu * n + m * n @ A, SPIN)
    return np.linalg.eigh(H)


def secular_freqs(n, A, nu):
    ep = secular_states(n, A, nu, 0.5)[0]
    em = secular_states(n, A, nu, -0.5)[0]
    return ep[:, 1] - ep[:, 0], em[:, 1] - em[:, 0]


def full_freqs(n, A, nu, g_tensor, mub_field):
    """Diagonalize all four levels, with no secular approximation."""
    H = (mub_field * np.einsum("ni,iab->nab", n @ g_tensor, S4)
         + nu * np.einsum("ni,iab->nab", n, I4)
         + np.einsum("ij,ijab->ab", A, SI))
    e = np.linalg.eigvalsh(H)
    return e[:, 3] - e[:, 2], e[:, 1] - e[:, 0]


def slope_intercept(a, T, nu):
    sig, prod = 2 * a + T, (a + 2 * T) * (a - T)
    return (-(4 * nu + sig) / (4 * nu - sig),
            2 * nu * (4 * nu**2 - prod) / (4 * nu - sig))


def ridge_distance(fp, fm, Q, G):
    """Largest first-order distance (MHz) from the ideal curve, continued past the ridge ends."""
    return np.max(np.abs(fp**2 - Q * fm**2 - G)
                  / (2 * np.sqrt(fp**2 + Q**2 * fm**2)))


def invert_line(fp, fm, nu):
    """Fit the squared frequencies; return a, T of the solution with T < 0."""
    Q, G = np.polyfit(fm**2, fp**2, 1)
    sig = 4 * nu * (Q + 1) / (Q - 1)
    prod = 4 * nu**2 - G * (4 * nu - sig) / (2 * nu)
    root = np.sqrt(sig**2 / 4 - prod)
    par, perp = sig / 2 - root, sig / 2 + root
    return (par + 2 * perp) / 3, (par - perp) / 3


# --- The line, for random couplings, tensor axes and field directions
rng = np.random.default_rng(4)
for _ in range(200):
    nu_r, a_r, T_r = rng.uniform(1, 5), rng.uniform(-10, 10), rng.uniform(-4, 4)
    axis = rng.normal(size=3)
    axis /= np.linalg.norm(axis)
    n_r = rng.normal(size=(30, 3))
    n_r /= np.linalg.norm(n_r, axis=1)[:, None]
    fp, fm = secular_freqs(n_r, axial_tensor(a_r, T_r, axis), nu_r)
    sig, prod = 2 * a_r + T_r, (a_r + 2 * T_r) * (a_r - T_r)
    miss = ((4 * nu_r - sig) * fp**2 + (4 * nu_r + sig) * fm**2
            - 2 * nu_r * (4 * nu_r**2 - prod))
    scale = (4 * nu_r + abs(sig)) * np.max(fp**2 + fm**2)
    assert np.max(np.abs(miss)) < 1e-11 * scale

# --- Example: weakly coupled 29Si near an E' centre in amorphous SiO2
B = 0.346                      # tesla
g_n = -1.11                    # rounded 29Si nuclear g factor
g_par, g_perp = 2.0018, 2.0004  # rough E' values
g_iso = (g_par + 2 * g_perp) / 3
a, T = -2.0, -1.2              # round model couplings, MHz
nu = -g_n * MU_N * B / const.h / 1e6
mub_field = MU_B * B / const.h / 1e6
A = axial_tensor(a, T)
A_par, A_perp = a + 2 * T, a - T
Q, G = slope_intercept(a, T, nu)
theta = np.linspace(0, np.pi / 2, 1801)
n = directions(theta)
fp, fm = secular_freqs(n, A, nu)
straight_miss = np.max(np.abs(fp**2 - Q * fm**2 - G))
assert straight_miss < 1e-11

# Special coupling: one frequency is constant over all orientations
fp_s, fm_s = secular_freqs(n, axial_tensor(2 * nu - T / 2, T), nu)
assert np.ptp(fm_s) < 1e-11 and np.ptp(fp_s) > 0.1
# Special coupling: product of principal values 4 nu^2 gives a ray
par_s, perp_s = 4 * nu, nu
fp_s, fm_s = secular_freqs(n, np.diag([perp_s, perp_s, par_s]), nu)
assert np.ptp(fp_s / fm_s) < 1e-11 and np.ptp(fp_s) > 0.1
# No dipolar coupling: the ridge is a point
fp_s, fm_s = secular_freqs(n, axial_tensor(a, 0.0), nu)
assert np.ptp(fp_s) < 1e-11 and np.ptp(fm_s) < 1e-11

# --- Curvature of the unsquared ridge, by numerical differentiation
inner = slice(300, 1500)
first = np.gradient(fp[inner], fm[inner])
second = np.gradient(first, fm[inner])
assert np.allclose(second[5:-5], (Q * G / fp[inner]**3)[5:-5], rtol=2e-3)
bulge = np.max(fp + fm - 2 * nu) / np.sqrt(2)
assert abs(fp[0] + fm[0] - 2 * nu) < 1e-11
assert abs(fp[-1] + fm[-1] - 2 * nu) < 1e-11

# --- Modulation depth from eigenvectors, and the parabola holding the ends
vp = secular_states(n, A, nu, 0.5)[1]
vm = secular_states(n, A, nu, -0.5)[1]
overlap = np.abs(np.einsum("na,na->n", vp[:, :, 0].conj(), vm[:, :, 0]))**2
depth = 4 * overlap * (1 - overlap)
depth_formula = (3 * T * nu * np.sin(theta) * np.cos(theta) / (fp * fm))**2
assert np.allclose(depth, depth_formula, atol=1e-10)
x, y, c = fm**2, fp**2, 4 * nu**2
parabola = 2 * x * y + 2 * c * (x + y) - x**2 - y**2 - c**2
u = np.cos(theta)**2
assert np.allclose(parabola, 36 * nu**2 * T**2 * u * (1 - u), atol=1e-9)
ends = (y - x)[[0, -1]] / (2 * nu)
assert np.allclose(ends, [A_par, A_perp], atol=1e-10)

# --- Couplings that give the same ridge
fp2, fm2 = secular_freqs(n, axial_tensor(a + T, -T), nu)
assert np.allclose(fp2[::-1], fp) and np.allclose(fm2[::-1], fm)
fp3, fm3 = secular_freqs(n, axial_tensor(-a, -T), nu)
assert np.allclose(fp3, fm) and np.allclose(fm3, fp)


# --- Pulse sequence 90 - tau - 90 - t1 - 180 - t2 - 90 - tau - echo
def hyscore_peak(angle, tau=0.14, dt=0.08, points=128, padded=1024):
    direction = directions(angle)[0]
    H = (np.einsum("i,iab->ab", direction @ A, SI[2])
         + nu * np.einsum("i,iab->ab", direction, I4))
    energy, W = np.linalg.eigh(H)

    def evolve(t):
        phase = np.exp(-2j * np.pi * np.outer(np.atleast_1d(t), energy))
        return (W * phase[:, None, :]) @ W.conj().T

    p90, p180 = expm(-0.5j * np.pi * S4[0]), expm(-1j * np.pi * S4[0])
    V = evolve(np.arange(points) * dt)
    Vd = V.conj().transpose(0, 2, 1)
    keep = np.kron(ONE, np.ones((2, 2)))  # phase cycle: electron populations
    signal = np.zeros((points, points), complex)
    for offset_phase in np.arange(4) * np.pi / 2:  # inhomogeneous line
        U = expm(-1j * offset_phase * S4[2]) @ evolve(tau)[0]
        prep = p90 @ U @ p90
        rho = keep * (prep @ S4[2] @ prep.conj().T)
        rho_t1 = p180 @ (V @ rho @ Vd) @ p180.conj().T
        read = U @ p90
        M = read.conj().T @ (S4[0] + 1j * S4[1]) @ read
        signal += np.einsum("nij,mji->nm", rho_t1, Vd @ M @ V) / 4
    signal -= signal.mean(axis=0, keepdims=True)
    signal -= signal.mean(axis=1, keepdims=True)
    window = np.hanning(2 * points)[points:]
    spectrum = np.abs(np.fft.fft2(signal * np.outer(window, window),
                                  s=(padded, padded)))
    f = np.abs(np.fft.fftfreq(padded, dt))
    spectrum[f < 0.3, :] = 0
    spectrum[:, f < 0.3] = 0
    i, j = np.unravel_index(np.argmax(spectrum), spectrum.shape)
    return np.sort([f[i], f[j]])


for degrees in (30, 45, 60):
    peak = hyscore_peak(np.radians(degrees))
    expected = np.sort(np.ravel(secular_freqs(directions(np.radians(degrees)), A, nu)))
    # tolerance: grid step 0.012 MHz plus slight overlap of line wings
    assert np.max(np.abs(peak - expected)) < 0.025
    if degrees == 45:
        peak45 = peak

# --- Point-dipole size and sign of T, checked with the scalar potential
r = 0.31e-9
T_dip = const.mu_0 / (4 * np.pi) * g_iso * MU_B * g_n * MU_N / (const.h * r**3) / 1e6


def potential(p):
    return -0.5 * g_iso * MU_B * p[2] / (4 * np.pi * np.linalg.norm(p)**3)


step = np.array([0, 0, 1e-4 * r])
for place, factor in ((np.array([0, 0, r]), 2), (np.array([r, 0, 0]), -1)):
    Bz = -const.mu_0 * (potential(place + step) - potential(place - step)) / (2 * step[2])
    coupling = 4 * (-0.5 * g_n * MU_N * Bz) / const.h / 1e6
    assert abs(coupling / (factor * T_dip) - 1) < 1e-5

# --- Neglected effects, each as a distance from the ideal curve, continued past the ridge ends
g_round = g_iso * np.eye(3)
full_p, full_m = full_freqs(n, A, nu, g_round, mub_field)
d_nonsec = ridge_distance(full_p, full_m, Q, G)
d_high = ridge_distance(*full_freqs(n, A, nu, g_round, 10 * mub_field), Q, G)
assert 8 < d_nonsec / d_high < 12  # falls inversely with electron frequency
sphere = directions(np.linspace(0, np.pi, 61)[:, None],
                    np.linspace(0, 2 * np.pi, 48, endpoint=False)[None, :])
tilt = np.radians(45)
g_axis = np.array([np.sin(tilt), 0, np.cos(tilt)])
g_aniso = g_perp * np.eye(3) + (g_par - g_perp) * np.outer(g_axis, g_axis)
d_g = ridge_distance(*full_freqs(sphere, A, nu, g_aniso, mub_field), Q, G)
rhomb = 0.2
A_rhomb = A + np.diag([-rhomb, rhomb, 0])
d_rhomb = ridge_distance(*secular_freqs(sphere, A_rhomb, nu), Q, G)
assert d_rhomb > 0.01  # an axial tensor is needed for one line
spread = 0.2
d_spread = max(ridge_distance(*secular_freqs(n, axial_tensor(a + s, T), nu), Q, G)
               for s in (-spread, spread))
t_max, pulse = 10.0, 0.016     # microseconds
resolution = 1 / t_max
epr_width = (g_par - g_perp) * mub_field
assert max(d_nonsec, d_g, d_rhomb, d_spread, resolution) < bulge
assert epr_width < 1 / pulse
abundance, other_sites = 0.05, 3
p_second = 1 - (1 - abundance)**other_sites

# --- Recover the couplings from four-level frequencies
a_full, T_full = invert_line(full_p, full_m, nu)
assert abs(a_full - a) < 0.01 and abs(T_full - T) < 0.01
read_angles = np.radians(np.arange(20, 71, 5))
rp, rm = full_freqs(directions(read_angles), A, nu, g_round, mub_field)
a_read, T_read = invert_line(np.round(rp, 2), np.round(rm, 2), nu)
# tolerance: rounding to 0.01 MHz is amplified by extrapolating the line
assert abs(a_read - a) < 0.15 and abs(T_read - T) < 0.15

print(f"Magnetic field: {B*1e3:.0f} mT")
print(f"29Si nuclear g factor (rounded input): {g_n:.2f}")
print(f"E' g values (rough inputs), par and perp: {g_par:.4f}, {g_perp:.4f}")
print(f"Electron frequency: {g_iso*mub_field/1e3:.3f} GHz")
print(f"Nuclear Larmor frequency nu: {nu:.4f} MHz")
print(f"Model couplings a, T: {a:.2f}, {T:.2f} MHz")
print(f"Principal values A_par, A_perp: {A_par:.2f}, {A_perp:.2f} MHz")
print(f"Sum Sig: {A_par+A_perp:.2f} MHz; product Pi: {A_par*A_perp:.3f} MHz^2")
print(f"Point-dipole T at {r*1e9:.2f} nm (rough distance): {T_dip:.3f} MHz")
print(f"Slope Q: {Q:.4f}; intercept G: {G:.4f} MHz^2")
print("theta(deg) nu_minus nu_plus (MHz) squares (MHz^2) depth k")
for degrees in (0, 15, 30, 45, 60, 75, 90):
    i = degrees * 20
    print(f"{degrees:3d} {fm[i]:.4f} {fp[i]:.4f} {x[i]:.4f} {y[i]:.4f} {depth[i]:.4f}")
print(f"Simulated HYSCORE peak at 45 deg: {peak45[0]:.3f}, {peak45[1]:.3f} MHz")
print(f"Largest bulge of curved ridge from its chord: {bulge:.3f} MHz")
print(f"Largest miss from line in squared plane: {straight_miss:.1e} MHz^2")
print(f"Fit to four-level frequencies, a, T: {a_full:.4f}, {T_full:.4f} MHz")
print(f"Fit to readings (20-70 deg, 0.01 MHz), a, T: {a_read:.3f}, {T_read:.3f} MHz")
print(f"Same ridge, T reversed, a, T: {a+T:.2f}, {-T:.2f} MHz")
print(f"Same ridge, signs reversed, a, T: {-a:.2f}, {-T:.2f} MHz")
print(f"Same ridge, both changes, a, T: {-(a+T):.2f}, {T:.2f} MHz")
print("Neglected effects, largest distance from ideal curve continued past the ridge ends:")
print(f"  nonsecular electron terms: {d_nonsec:.5f} MHz")
print(f"  same at ten times the electron frequency: {d_high:.6f} MHz")
print(f"  nonsecular terms and g anisotropy (45 deg tilt): {d_g:.5f} MHz")
print(f"  rhombic part +/-{rhomb:.1f} MHz (assumed): {d_rhomb:.3f} MHz")
print(f"  site spread of a +/-{spread:.1f} MHz (assumed): {d_spread:.3f} MHz")
print(f"Resolution of a {t_max:.0f} us time window: {resolution:.2f} MHz")
print(f"EPR width from g anisotropy: {epr_width:.2f} MHz")
print(f"Bandwidth scale of a {pulse*1e3:.0f} ns pulse: {1/pulse:.1f} MHz")
print(f"Chance of another 29Si on {other_sites} sites at rough abundance "
      f"{abundance*100:.0f} %: {p_second*100:.1f} %")
print("success")
```

Running it gives:

```
Magnetic field: 346 mT
29Si nuclear g factor (rounded input): -1.11
E' g values (rough inputs), par and perp: 2.0018, 2.0004
Electron frequency: 9.690 GHz
Nuclear Larmor frequency nu: 2.9275 MHz
Model couplings a, T: -2.00, -1.20 MHz
Principal values A_par, A_perp: -4.40, -0.80 MHz
Sum Sig: -5.20 MHz; product Pi: 3.520 MHz^2
Point-dipole T at 0.31 nm (rough distance): -0.527 MHz
Slope Q: -0.3850; intercept G: 10.6512 MHz^2
theta(deg) nu_minus nu_plus (MHz) squares (MHz^2) depth k
  0 5.1275 0.7275 26.2916 0.5293 0.0000
 15 5.0271 0.9601 25.2721 0.9218 0.2980
 30 4.7420 1.4121 22.4868 1.9941 0.4644
 45 4.3223 1.8598 18.6820 3.4589 0.4297
 60 3.8571 2.2189 14.8773 4.9236 0.2843
 75 3.4774 2.4487 12.0920 5.9959 0.0957
 90 3.3275 2.5275 11.0725 6.3884 0.0000
Simulated HYSCORE peak at 45 deg: 1.855, 4.321 MHz
Largest bulge of curved ridge from its chord: 0.237 MHz
Largest miss from line in squared plane: 7.1e-15 MHz^2
Fit to four-level frequencies, a, T: -2.0003, -1.1998 MHz
Fit to readings (20-70 deg, 0.01 MHz), a, T: -2.005, -1.199 MHz
Same ridge, T reversed, a, T: -3.20, 1.20 MHz
Same ridge, signs reversed, a, T: 2.00, 1.20 MHz
Same ridge, both changes, a, T: 3.20, -1.20 MHz
Neglected effects, largest distance from ideal curve continued past the ridge ends:
  nonsecular electron terms: 0.00012 MHz
  same at ten times the electron frequency: 0.000012 MHz
  nonsecular terms and g anisotropy (45 deg tilt): 0.00021 MHz
  rhombic part +/-0.2 MHz (assumed): 0.045 MHz
  site spread of a +/-0.2 MHz (assumed): 0.062 MHz
Resolution of a 10 us time window: 0.10 MHz
EPR width from g anisotropy: 6.78 MHz
Bandwidth scale of a 16 ns pulse: 62.5 MHz
Chance of another 29Si on 3 sites at rough abundance 5 %: 14.3 %
success
```
